# The equal-areas rule for a travelling Gunn domain with constant diffusion

## The physical question

In an n-type semiconductor whose electron drift velocity falls with field above a threshold, a uniform field can break up. Most of the sample settles at a low field, while a narrow region of high field, the Gunn domain, travels with the electrons. The same current must pass through both regions. Current continuity alone does not fix the height of the domain, because diffusion and displacement current also carry current inside it. When the diffusion coefficient does not depend on field, the peak field nevertheless follows from the velocity–field curve and the outside field, through an equality of two areas.

## Model and conventions

The algebra is in atomic units, with electron charge $-1$ and $4\pi\varepsilon_0=1$. The sample is one-dimensional, with uniform density $n_0$ of fixed ionized donors and static dielectric constant $\kappa$. Generation, recombination and trapping are left out. The $x$ axis points along the electron drift, and $F>0$ is minus the $x$ component of the electric field. The drift velocity $v(F)$ responds at once to the local field, and $D>0$ is constant.

Gauss's law for the electric field has the charge density $n_0-n$ on the right. Reversing the sign of the field gives

$$\frac{\partial F}{\partial x}=\frac{4\pi}{\kappa}(n-n_0).\tag{1}$$

Excess electrons make $F$ rise in the direction of drift. The particle current is $nv-D\,\partial n/\partial x$. By (1), $\partial n/\partial t=(\kappa/4\pi)\,\partial^2F/\partial x\,\partial t$, so particle conservation becomes $\partial J/\partial x=0$ with

$$J=nv(F)-D\frac{\partial n}{\partial x}+\frac{\kappa}{4\pi}\frac{\partial F}{\partial t}.\tag{2}$$

Consider a domain of fixed shape and speed $c$, with a single peak $F_m$. Far away on both sides $F\to F_r$ and $n\to n_0$. All quantities then depend on $y=x-ct$, and a prime on $F$ or $n$ denotes $d/dy$. Define

$$N=\frac{n}{n_0},\qquad a=\frac{4\pi n_0}{\kappa},\qquad v_r=v(F_r).$$

Equation (1) becomes

$$F'=a(N-1).\tag{3}$$

In (2), $\partial F/\partial t=-cF'$, so the displacement term is $-c(n-n_0)$. Far outside, the gradients vanish and $J=n_0v_r$. Equating the two expressions for $J$ and dividing by $n_0$ gives $Nv-DN'-c(N-1)=v_r$, or

$$DN'=N(v-c)-(v_r-c).\tag{4}$$

## Derivation of the speed and the rule

On each side of the peak $F$ is monotone, so $N$ may be treated as a function of $F$. The chain rule and (3) give $N'=a(N-1)\,dN/dF$. Insert this in (4) and divide by $N$, which is positive:

$$aD\left(1-\frac1N\right)\frac{dN}{dF}=(v-c)-\frac{v_r-c}{N}.\tag{5}$$

The factor on the left is the derivative of $N-\ln N$. Integrating from the outside, where $N=1$, gives

$$aD\,(N-\ln N-1)=\int_{F_r}^{F}\left[v(f)-c-\frac{v_r-c}{N(f)}\right]df.\tag{6}$$

There are two functions $N(F)$. At the rear the field rises with $y$, so (3) requires an accumulation layer, $N_{\rm acc}>1$. At the front the field falls, so there is a depletion layer, $0<N_{\rm dep}<1$. At the peak $F'=0$, hence $N=1$ on both branches and the left side of (6) vanishes:

$$\int_{F_r}^{F_m}(v-c)\,dF=(v_r-c)\int_{F_r}^{F_m}\frac{dF}{N_{\rm acc}}
=(v_r-c)\int_{F_r}^{F_m}\frac{dF}{N_{\rm dep}}.\tag{7}$$

Subtracting the two right-hand forms leaves

$$(v_r-c)\int_{F_r}^{F_m}\left(\frac1{N_{\rm dep}}-\frac1{N_{\rm acc}}\right)dF=0.$$

The integrand is positive between the end points, so $c=v_r$. Equation (7) then becomes the equal-areas rule:

$$\boxed{c=v(F_r),\qquad \int_{F_r}^{F_m}\left[v(F)-v(F_r)\right]dF=0.}\tag{8}$$

The area between the velocity curve and the horizontal line $v=v_r$ is as large above the line as below it. Neither $D$ nor $n_0$ enters this relation. Both enter the shape of the domain and its voltage.

With $c=v_r$, (4) reads $DN'/N=v-v_r$. The mean velocity of the electrons, drift plus diffusion, is therefore $v-DN'/N=v_r$ at every point. Where drift alone would carry electrons faster than the domain, diffusion holds them back by the same amount, and conversely.

A wrong speed can be recognized from (6). Setting $N=1$ at the end of a wall and rearranging gives

$$\int_{F_r}^{F_{\rm end}}(v-v_r)\,dF=-(v_r-c)\int_{F_r}^{F_{\rm end}}\left(1-\frac1N\right)dF.$$

For $c<v_r$ the right side is negative on the accumulation branch and positive on the depletion branch. If both walls return to $N=1$, the rear wall therefore ends above the field $F_m$ of (8) and the front wall below it, and they cannot be joined. If $c$ is far too low, the rear wall may never return to $N=1$, and again there is no domain.

## When the rule gives a domain

Define the partial area and the density function

$$A(F)=\int_{F_r}^{F}[v(f)-v_r]\,df,\qquad g(N)=N-\ln N-1=\frac{A(F)}{aD}.\tag{9}$$

The function $g$ is zero at $N=1$ and grows without bound as $N\to0$ or $N\to\infty$. It is monotone on each side of 1, since $g'=1-1/N$. Each $A>0$ therefore gives one accumulated and one depleted density, both positive. A domain exists if $A>0$ throughout $F_r<F<F_m$, $A(F_m)=0$, and two end conditions hold.

At the outside end, take $v'(F_r)>0$, as on the rising part of the velocity curve below threshold. Let $\delta=F-F_r$ be small. Then $A\simeq\tfrac12v'(F_r)\delta^2$ and $g\simeq\tfrac12(N-1)^2$, so $N-1\simeq\pm\delta\sqrt{v'(F_r)/(aD)}$. By (3) the field approaches $F_r$ exponentially, with decay length

$$\ell=\sqrt{\frac{D}{a\,v'(F_r)}}.\tag{10}$$

At the peak, $v_m\equiv v(F_m)<v_r$ is needed. There $A\simeq(v_r-v_m)(F_m-F)$, so $|N-1|$ varies as $\sqrt{F_m-F}$ and the peak is reached in a finite distance. Equation (4) gives $DN'=v_m-v_r<0$ at $N=1$, which takes the solution from accumulation to depletion. If instead $v(F_m)=v_r$ with $v'(F_m)>0$, as can happen when the velocity rises again at high field, $|N-1|$ is proportional to $F_m-F$. The distance to the peak then diverges logarithmically, and the top of the domain becomes flat and unlimited in width.

These conditions concern existence and say nothing about stability.

## Dependence on the outside field

Differentiate (8) with respect to $F_r$. The upper limit contributes $(v_m-v_r)\,dF_m/dF_r$, the lower limit contributes zero, and the change of $v_r$ contributes $-v'(F_r)(F_m-F_r)$. Hence

$$\frac{dF_m}{dF_r}=-\frac{v'(F_r)(F_m-F_r)}{v_r-v_m}<0.\tag{11}$$

A lower outside field goes with a higher domain. Two limits show the range.

**Small domains.** Let $F_r$ lie just below the threshold $F_t$, where $v$ has a smooth maximum with $v''<0$. With $d=F_t-F_r$ and $s=F-F_t$, to leading order $v-v_r=\tfrac12|v''|(d^2-s^2)$. If the peak is at $s=p$, the zero of the area is

$$d^2(p+d)-\tfrac13(p^3+d^3)=\tfrac13(p+d)(2d^2+pd-p^2)=0.$$

The root $p=-d$ is the outside field itself. The only positive root is $p=2d$, so

$$F_m\simeq F_t+2(F_t-F_r).\tag{12}$$

**Large domains.** Take the velocity curve

$$v(F)=\frac{\mu F+v_s(F/F_0)^4}{1+(F/F_0)^4}=v_s+\frac{\mu F-v_s}{1+(F/F_0)^4},\tag{13}$$

in a range of parameters where it has one maximum and then falls to $v_s$. Subtracting $v_s$ inside (8) gives

$$(v_r-v_s)(F_m-F_r)=\int_{F_r}^{F_m}(v-v_s)\,dF.\tag{14}$$

The right side stays finite as $F_m\to\infty$. The peak therefore grows as $1/(v_r-v_s)$ when $v_r$ approaches $v_s$ from above, that is, when $F_r$ approaches $v_s/\mu$ from above. At or below this outside field, $v$ stays above $v_r$ for every higher field, $A$ never returns to zero, and this model has no domain.

## Evaluation

For (13) the integral is elementary. With $s=F/F_0$,

$$\int(v-v_s)\,dF=\frac{\mu F_0^2}{2}\arctan s^2-v_sF_0\,I(s),\qquad I(s)=\int_0^s\frac{dt}{1+t^4},\tag{15}$$

because $\int s\,ds/(1+s^4)=\tfrac12\arctan s^2$.

Equation (8) has the trivial root $F=F_r$, which a root finder must avoid. First find the falling crossing $F_x$, where $v(F_x)=v_r$ above threshold. Beyond $F_x$ the area $A$ decreases steadily for this curve, so the wanted root is bracketed between $F_x$ and a sufficiently high field.

The densities follow from (9). Exponentiating $N-\ln N=1+g$ gives $-Ne^{-N}=-e^{-1-g}$, so

$$N=-W(-e^{-1-g}),$$

where $W$ is the Lambert function, on branch $W_{-1}$ for accumulation and $W_0$ for depletion. Near either end of a wall the argument approaches the branch point, and $N\simeq1\pm\sqrt{2g}$ should be used. The extreme densities occur where $A$ is largest, at $F_x$.

The voltage of the domain above the uniform background is $\int(F-F_r)\,dy$. With (3) it becomes

$$V_{\rm ex}=\sum_{\rm walls}\int_{F_r}^{F_m}\frac{F-F_r}{a|N-1|}\,dF.\tag{16}$$

At $F_r$ the integrand tends to $\ell$. At $F_m$ it has an integrable inverse-square-root singularity, which the substitution $F=F_m-s^2$ removes. For a layer of length $L$ that holds the whole domain, the bias is $V=F_rL+V_{\rm ex}$. At fixed bias this equation restricts $F_r$ to its solutions, and through them $D$ and $n_0$ influence the peak. The solution need not be unique: for the parameters of the example below there is one at 4.33 V, but there are two at 3.0 V and none at 2.5 V.

As $D\to0$, (9) sends $N_{\rm acc}\to\infty$ and $N_{\rm dep}\to0$ at fixed $F$ inside the walls. The rear becomes a thin charge sheet and the front a fully depleted region of slope $-a$. The domain is a triangle with $V_{\rm ex}\simeq(F_m-F_r)^2/(2a)$, and its peak still obeys (8).

## Worked example

Take $\mu=8000$ cm²/Vs, $v_s=0.8\times10^7$ cm/s, $F_0=4$ kV/cm, $D=200$ cm²/s, $n_0=10^{15}$ cm⁻³, $\kappa=12.9$ and $L=10$ µm. The threshold is 3.44 kV/cm, with velocity $2.06\times10^7$ cm/s. The outside field must exceed $v_s/\mu=1.0$ kV/cm. Choose $F_r=1.5$ kV/cm.

Since $(1.5/4)^4=0.0198$, (13) gives

$$v_r=\frac{1.2+0.8\times0.0198}{1.0198}\times10^7=1.192\times10^7\ \text{cm/s}.$$

The rule gives $F_m=18.07$ kV/cm. To verify this by hand, use $10^7$ cm/s and kV/cm as units, so that $\mu=0.8$. Between the two fields the first term of (15) changes by 8.85 and the second subtracts 2.35, leaving 6.50. The left side of (14) is $(1.192-0.8)(18.07-1.5)=6.50$. The two areas, which meet at $F_x=7.48$ kV/cm, are $\pm2.83$ in these units. In atomic units the fields are $F_r=2.92\times10^{-7}$ and $F_m=3.51\times10^{-6}$.

The bare doping charge gives $a=14.03$ kV/cm per µm, so $aD=2.81\times10^{10}$ V/s. The upper area is $2.83\times10^{10}$ V/s, hence $g=1.01$ at $F_x$. The density is largest at $3.16n_0$ and smallest at $0.157n_0$. Because $|F'|\le a|N_{\rm ext}-1|$, with $N_{\rm ext}$ the extreme value on the wall, the rear wall is at least $16.57/(14.03\times2.16)=0.55$ µm thick and the front wall at least 1.40 µm.

The walls contribute 1.07 V and 1.76 V to $V_{\rm ex}$. With the 1.5 V of the uniform background, the bias is 4.33 V. The triangular limit would give $V_{\rm ex}\simeq0.98$ V, about a third of the actual 2.83 V, so diffusion matters for the voltage here although it is absent from the rule.

Other outside fields give these peaks:

| $F_r$ (kV/cm) | $F_m$ (kV/cm) |
|---:|---:|
| 1.2 | 44.2 |
| 1.5 | 18.1 |
| 2.0 | 9.16 |
| 2.5 | 6.08 |

For $F_r=2.5$ kV/cm the small-domain formula (12) gives 5.31 kV/cm, 13% below the full rule. At $F_r=1.5$ kV/cm, (11) gives $dF_m/dF_r=-35$. An outside field too high by 1% thus lowers the inferred peak by about 0.5 kV/cm, or 3%. Inferring $F_r$ from a known $F_m$ is correspondingly well conditioned.

Direct integration of (3) and (4) from both outside ends, with $c=v_r$, reaches $N=1$ at 18.07 kV/cm on each wall. With $c$ lowered by 1%, the rear wall peaks 1.7 kV/cm above the front wall. With $c$ raised by 1%, it peaks 2.4 kV/cm below. The signs agree with the argument above.

A separate test solved the time-dependent equations on a 10 µm ring at the same voltage, starting from a Gaussian field pulse that was not the domain solution. After 258 ps the outside field was 1.500 kV/cm, the peak 18.07 kV/cm and the speed $1.192\times10^7$ cm/s. From this starting pulse, the domain therefore forms on a ring and is steady by the end of the run. A run with $D$ reduced to 120 cm²/s at the same bias gave $F_r=1.444$ and $F_m=20.3$ kV/cm. The pair moved along the curve set by (8), without leaving it.

## Diffusion that depends on field

Two forms of the diffusion current must be distinguished. If it is $-D(F)\,\partial n/\partial x$, dividing (5) by $D(F)$ before integrating leaves the subtraction argument intact. The speed is still $v_r$, but the area acquires a weight:

$$\int_{F_r}^{F_m}\frac{v(F)-v_r}{D(F)}\,dF=0.\tag{17}$$

If the current is $-\partial(Dn)/\partial x$, there is an extra term $-n\,D_FF'$, where $D_F=dD/dF$. The right side of (5) gains $-aD_F(N-1)$. Now

$$\frac{d}{dF}(aDg)=aD_Fg+aD\left(1-\frac1N\right)\frac{dN}{dF}
=v-c-\frac{v_r-c}{N}-aD_F\ln N,$$

since $g-(N-1)=-\ln N$. Integrating along each wall and subtracting gives

$$(v_r-c)\int_{F_r}^{F_m}\left(\frac1{N_{\rm dep}}-\frac1{N_{\rm acc}}\right)dF
=a\int_{F_r}^{F_m}D_F\ln\frac{N_{\rm acc}}{N_{\rm dep}}\,dF.\tag{18}$$

The logarithm is positive. If $D$ falls with field, the domain therefore moves faster than the electrons outside it, and (8) no longer holds in general.

To size the effect, let $D=120+80/[1+(F/F_0)^4]$ cm²/s and keep the bias at 4.33 V. The first form gives $F_r=1.399$ and $F_m=19.7$ kV/cm in the time-dependent solution. Equation (17) reproduces this peak, while the unweighted rule at the same $F_r$ gives 22.5 kV/cm, 14% too high. The second form gives $F_r=1.498$ and $F_m=20.4$ kV/cm, where the unweighted rule gives 18.1 kV/cm, 11% too low. The speed is 2.2% above $v_r$, with the sign required by (18).

## Relation to a gallium arsenide device

The parameters are rough values for n-type GaAs at 300 K, and a 10 µm layer doped near $10^{15}$ cm⁻³ is a realistic active layer. Real devices break the assumption of constant $D$. For the assumed fall from 200 to 120 cm²/s, the peak that (8) gives for a known outside field is wrong by 11–14% of the actual peak, in a direction that depends on the form of the diffusion current. This fall is only illustrative, and the error grows with it. If $D$ falls to 50 cm²/s instead, (8) at $F_r=1.5$ kV/cm gives a peak 35% too high for the first form and 25% too low for the second. The local velocity law is also doubtful: in a rough energy-relaxation time of 1 ps an electron diffuses $\sqrt{2D\tau}=0.20$ µm, which is not small compared with the lower bound of 0.55 µm on the rear-wall thickness. Its effect on the peak was not calculated. At 400 K, with mobility reduced as $1/T$ and the bias, $v_s$, $F_0$ and $D$ held fixed, the outside field becomes 1.86 kV/cm and the peak 15.6 kV/cm, 14% lower. Continuous operation at the example's bias dissipates $8.3\times10^6$ W/cm³. With heat leaving through one face, this raises the temperature across the layer by about 9 K, before any rise in the substrate and mount.

The remaining estimates are smaller for this example. The peak is 4.5% of a rough 400 kV/cm breakdown field, and the interband tunnelling exponent for a triangular barrier is about 1700. The highest electron density is 0.7% of the conduction-band effective density of states, so degeneracy is negligible. Mass anisotropy of the L valleys matters if they are unequally filled. With the field along one valley axis, an assumed 35% share in that valley instead of 25% lowers the mean inverse mass by 13%. If $v_s$ falls in the same proportion, the peak at fixed bias rises to 18.5 kV/cm, by 3%. The numerical output gives the inputs to these estimates.

## Values computed for the example and the checks

```
inputs: mobility 8000 cm2/Vs, vsat 0.80 e7 cm/s
inputs: field scale 4.0 kV/cm, D 200 cm2/s
inputs: doping 1.0e+15 cm-3, kappa 12.9, T 300 K
layer length 10 um; outside field 1.50 kV/cm
doping field gradient a = 14.027 kV/cm per um
threshold field 3.436 kV/cm, peak velocity 2.062 e7 cm/s
lowest possible outside field 1.000 kV/cm
outside velocity v(Fr) = 1.1922 e7 cm/s
falling crossing v(F)=v(Fr) at 7.477 kV/cm
PEAK FIELD by equal areas 18.066 kV/cm
velocity at peak field 0.8327 e7 cm/s
upper area 2.8294, lower -2.8294 (e7 cm/s)(kV/cm)
atomic units: Fr 2.917e-07, Fm 3.513e-06
peak from wall integration: rear 18.0664, front 18.0664 kV/cm
density/doping: maximum 3.159, minimum 0.1570
wall thickness: rear 0.547, front 1.401 um
excess voltage: rear 1.075, front 1.758 V
total bias 4.332 V, mean field 4.332 kV/cm
dFm/dFr = -35.21 (formula), -35.21 (differences)
rule: outside 1.2 kV/cm -> peak 44.241 kV/cm
rule: outside 1.5 kV/cm -> peak 18.066 kV/cm
rule: outside 2.0 kV/cm -> peak 9.164 kV/cm
rule: outside 2.5 kV/cm -> peak 6.079 kV/cm
rear-front peak gap, speed 1% low 1.702 kV/cm
rear-front peak gap, speed 1% high -2.394 kV/cm
time-dependent runs at the same bias:
 constant D: outside 1.5000, peak 18.066 kV/cm
  speed 1.1922, v(outside) 1.1922 e7 cm/s
 constant 0.6 D: outside 1.4442, peak 20.271 kV/cm
  speed 1.1495, v(outside) 1.1495 e7 cm/s
 D(F) dn/dx: outside 1.3994, peak 19.725 kV/cm
  speed 1.1148, v(outside) 1.1148 e7 cm/s
 d(D(F)n)/dx: outside 1.4984, peak 20.353 kV/cm
  speed 1.2167, v(outside) 1.1910 e7 cm/s
0.6 D: outside field predicted from bias 1.4443 kV/cm
D(F) dn/dx: weighted rule 19.725, plain 22.488 kV/cm
d(D(F)n)/dx: plain rule 18.122 kV/cm
D(F) falls from 200 to 120 cm2/s
largest relative spread of mean electron velocity 2.5e-04
peak / rough breakdown field (400 kV/cm) 0.045
tunnelling exponent 1656 (gap 1.42 eV, mass 0.067 m_e)
degeneracy: max density / Nc 0.0073, Nc 4.35e+17 cm-3
L valley masses 1.9, 0.075 m_e; on-axis share 0.35 not 0.25
 vsat factor 0.874: outside 1.381, peak 18.54 kV/cm
400 K, mobility as 1/T, same bias: outside 1.859, peak 15.60 kV/cm
power 8.28e+06 W/cm3, rise across layer 9.2 K (k 0.45 W/cmK)
diffusive path in 1 ps energy relaxation 0.200 um
```
